# The Arrhenius slope of a nonadiabatic electrode rate is not λ/4: test program

```python
"""Arrhenius slope of a nonadiabatic standard electrode rate constant k0.

Result under test:  Ea = -d ln k0 / d(1/kT)
                       = lam/4 + kT/2 - pi^2 (kT)^2/(4 lam) + ...
and lam/4 < Ea < lam/4 + kT/2 at every temperature.
Both hold for a classical solvent, constant lam and V, and a wide electrode
band whose level density rho does not depend on energy.
lam: reorganisation energy; V: coupling; rho: electrode level density;
Gamma = 2 pi V^2 rho; x = energy/kT from the Fermi level; t = kT/lam.
Energies in eV, temperatures in K, rates in 1/s.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

KB = physical_constants["Boltzmann constant in eV/K"][0]
HBAR = physical_constants["reduced Planck constant in eV s"][0]

# Rough typical values: ferrocene-ended long-chain monolayer on gold
LAM, RHO, V, T0 = 0.85, 0.3, 3.0e-6, 298.15
GAMMA = 2 * np.pi * V**2 * RHO
KT = KB * T0
DX = 0.05
X = np.arange(-1600, 1601) * DX


def ln_k(temp, lam=LAM, level_shift=0.0, coupling_slope=0.0):
    """Log rate: Gaussian acceptor level averaged over the Fermi function."""
    kt = KB * temp
    eps = kt * X
    gauss = np.exp(-(lam + level_shift - eps)**2 / (4 * lam * kt))
    gauss /= np.sqrt(4 * np.pi * lam * kt)
    total = np.sum(expit(-X) * gauss * np.exp(coupling_slope * eps))
    return np.log(GAMMA / HBAR * total * DX * kt)


def arrhenius_slope(log_rate, temp=T0, h=2e-4):
    """-d ln k / d(1/kT) by a central difference."""
    diff = log_rate(temp / (1 + h)) - log_rate(temp / (1 - h))
    return -diff * KB * temp / (2 * h)


# Golden rule: exact decay of one level inside a dense band
n_band, v_test = 801, 2e-3
band = np.linspace(-1, 1, n_band)
ham = np.diag(np.concatenate([[0.0], band]))
ham[0, 1:] = ham[1:, 0] = v_test
energy, vec = np.linalg.eigh(ham)


def survival(time):
    return abs(np.sum(vec[0]**2 * np.exp(-1j * energy * time)))**2


decay_exact = np.log(survival(50) / survival(150)) / 100
decay_golden = 2 * np.pi * v_test**2 / (band[1] - band[0])
# finite band width changes the rate by about Gamma/(pi * half width)
assert abs(decay_exact / decay_golden - 1) < 0.01

# Boltzmann average over the solvent coordinate, both directions
q = np.linspace(-1, 2, 30001)
level = LAM * (1 - q)**2 - LAM * q**2
w_ox = np.exp(-LAM * q**2 / KT)
w_red = np.exp(-LAM * (1 - q)**2 / KT)
k_red = GAMMA / HBAR * np.sum(w_ox * expit(-level / KT)) / np.sum(w_ox)
k_oxi = GAMMA / HBAR * np.sum(w_red * expit(level / KT)) / np.sum(w_red)
k0 = np.exp(ln_k(T0))
assert abs(k_red / k0 - 1) < 1e-8
assert abs(k_oxi / k0 - 1) < 1e-8

# Window: area, second moment, generating function, width


def window(x):
    return expit(-x) * np.exp(x / 2)


area = quad(window, -80, 80, points=[0])[0]
second = quad(lambda x: x * x * window(x), -80, 80, points=[0])[0] / area
gen = quad(lambda x: np.exp(0.3 * x) * window(x), -150, 150,
           points=[0], limit=200)[0]
half = brentq(lambda x: window(x) - window(0.0) / 2, 0, 10)
assert abs(area - np.pi) < 1e-7
assert abs(second - np.pi**2) < 1e-6
assert abs(gen - np.pi / np.cos(0.3 * np.pi)) < 1e-6
assert abs(2 * half - 4 * np.arccosh(2)) < 1e-9

# Slope: small-t expansion and strict bounds
for t in (0.001, 0.01, 0.03, 0.1, 1.0, 10.0):
    lam_t = KT / t
    ea_t = arrhenius_slope(lambda T: ln_k(T, lam=lam_t))
    extra_t = (ea_t - lam_t / 4) / KT
    assert 0 < extra_t < 0.5
    if t == 0.001:
        ratio = (extra_t - 0.5) / (-np.pi**2 * t / 4)
        # next omitted relative term is about 1.5 pi^4 t^2 = 1.5e-4
        assert abs(ratio - (1 - np.pi**2 * t)) < 2e-4

# Exact identity for the slope of the example
ea = arrhenius_slope(ln_k)
weight = np.exp(-KT / LAM * X**2 / 4) / np.cosh(X / 2)
x2_mean = np.sum(weight * X**2) / np.sum(weight)
tail_term = -KT**2 * x2_mean / (4 * LAM)
assert abs(ea - (LAM / 4 + KT / 2 + tail_term)) < 1e-7
assert x2_mean < 2 * LAM / KT

# Leading closed form of the rate
k_closed = (V**2 * RHO / HBAR * np.pi**1.5 * np.sqrt(KT / LAM)
            * np.exp(-LAM / (4 * KT)))
assert abs(k0 / k_closed - 1) < np.pi**2 * KT / (4 * LAM)

# Counter-case: a band far narrower than kT removes the thermal window
BAND = 0.001
nodes, node_w = np.polynomial.legendre.leggauss(30)


def ln_k_narrow(temp):
    kt, eps = KB * temp, nodes * BAND / 2
    g = np.exp(-(LAM - eps)**2 / (4 * LAM * kt))
    g /= np.sqrt(4 * np.pi * LAM * kt)
    return np.log(GAMMA / HBAR * BAND / 2
                  * np.sum(node_w * g * expit(-eps / kt)))


ea_narrow = arrhenius_slope(ln_k_narrow)
assert abs(ea_narrow - (LAM / 4 - KT / 2)) < 1e-5

# Arrhenius plots over a working range of an aqueous cell
temps = np.linspace(278.15, 328.15, 6)
inv_kt = 1 / (KB * temps)
lnk = np.array([ln_k(T) for T in temps])
fit_plain = -np.polyfit(inv_kt, lnk, 1)[0]
fit_sqrt = -np.polyfit(inv_kt, lnk - 0.5 * np.log(temps), 1)[0]
assert LAM / 4 < fit_plain < LAM / 4 + KB * temps[-1] / 2
assert abs(fit_sqrt - LAM / 4) < abs(fit_plain - LAM / 4)

# Neglected 1: lam follows 1/n^2 - 1/eps_s of water (rough inputs)
N_W, DN_W, EPS_W, DEPS_W = 1.33, -1e-4, 80.0, -0.4
pekar = 1 / N_W**2 - 1 / EPS_W
c_lam = (-2 * DN_W / N_W**3 + DEPS_W / EPS_W**2) / pekar
d_lam = arrhenius_slope(
    lambda T: ln_k(T, lam=LAM * (1 + c_lam * (T - T0)))) - ea
assert abs(d_lam + c_lam * T0 * (LAM / 4 + KT / 2)) < 1e-4

# Neglected 2: potential held fixed while the formal potential drifts
DRIFT = 1e-4
d_pot = arrhenius_slope(
    lambda T: ln_k(T, level_shift=-DRIFT * (T - T0))) - ea
assert abs(d_pot - 0.5 * T0 * DRIFT) < 1e-6

# Neglected 3: part of lam sits in a quantised water libration (rough)
LAM_Q, QUANTUM = 0.15, 0.07


def ln_k_quantum(temp, quantum, size):
    """Thermal lines of a displaced oscillator, broadened classically."""
    kt, lam_c = KB * temp, LAM - LAM_Q
    s = LAM_Q / quantum
    low = np.diag(np.sqrt(np.arange(1, size)), 1)
    h2 = quantum * (np.diag(np.arange(size)) + np.sqrt(s) * (low + low.T)
                    + s * np.eye(size))
    e2, u = np.linalg.eigh(h2)
    e1 = quantum * np.arange(size)
    p = np.exp(-e1 / kt)
    w = (p / p.sum())[:, None] * u**2
    jump = e2[None, :] - e1[:, None]
    keep = w > 1e-16
    xs = X[::2]
    dist = np.zeros_like(xs)
    for wt, j in zip(w[keep], jump[keep]):
        dist += wt * np.exp(-(lam_c + j - kt * xs)**2 / (4 * lam_c * kt))
    dist /= np.sqrt(4 * np.pi * lam_c * kt)
    return np.log(GAMMA / HBAR * np.sum(expit(-xs) * dist) * 2 * DX * kt)


d_quant = arrhenius_slope(lambda T: ln_k_quantum(T, QUANTUM, 60)) - ea
d_soft = arrhenius_slope(lambda T: ln_k_quantum(T, 0.01, 120)) - ea
assert abs(d_soft) < 1e-3       # a soft mode must return to the classical slope
assert d_quant < 0 and abs(d_quant) > 5 * abs(d_soft)

# Neglected 4: tunnelling depends on energy; V^2 is proportional to
# exp(-decay), rough inputs
DECAY, BARRIER = 16.0, 3.0
s_tun = DECAY / (2 * BARRIER)
d_tun = arrhenius_slope(lambda T: ln_k(T, coupling_slope=s_tun)) - ea
d_tun_rev = arrhenius_slope(lambda T: ln_k(T, coupling_slope=-s_tun)) - ea
assert abs(d_tun - d_tun_rev) < 1e-7

# Neglected 5: tunnelling path stretches on heating (rough, soft film)
STRETCH = 1e-4
d_path = arrhenius_slope(
    lambda T: ln_k(T) - DECAY * STRETCH * (T - T0)) - ea
assert abs(d_path + DECAY * STRETCH * T0 * KT) < 1e-6

# Neglected 6: adiabaticity, with a rough solvent relaxation time
TAU = 1e-12
adiabaticity = GAMMA * TAU / HBAR
assert adiabaticity < 1e-3 and GAMMA / KT < 1e-3

MEV = 1000
print(f"reorganisation energy lam      {LAM:.3f} eV")
print(f"level density rho              {RHO:.2f} 1/eV")
print(f"coupling V                     {V:.2e} eV")
print(f"temperature                    {T0:.2f} K")
print(f"kT                             {KT*MEV:.3f} meV")
print(f"t = kT/lam                     {KT/LAM:.5f}")
print(f"Gamma                          {GAMMA:.3e} eV")
print(f"golden-rule test, exact/formula {decay_exact/decay_golden:.5f}")
print(f"window full width, half height {2*half:.3f} kT")
print(f"window full width, half height {2*half*KT*MEV:.1f} meV")
print(f"k0, full integral              {k0:.4f} 1/s")
print(f"k0, leading closed form        {k_closed:.4f} 1/s")
print(f"ratio full/closed              {k0/k_closed:.4f}")
print(f"lam/4                          {LAM/4*MEV:.2f} meV")
print(f"kT/2                           {KT/2*MEV:.2f} meV")
print(f"mean x^2 under full weight     {x2_mean:.3f}")
print(f"pi^2, its small-t limit        {np.pi**2:.3f}")
print(f"exact remaining term           {tail_term*MEV:.2f} meV")
print(f"-pi^2 (kT)^2/(4 lam)           {-np.pi**2*KT**2/4/LAM*MEV:.2f} meV")
print(f"slope Ea at this temperature   {ea*MEV:.2f} meV")
print(f"Ea - lam/4                     {(ea-LAM/4)*MEV:.2f} meV")
print(f"(Ea - lam/4)/kT                {(ea-LAM/4)/KT:.4f}")
print(f"narrow band width              {BAND*MEV:.1f} meV")
print(f"narrow band, Ea - lam/4        {(ea_narrow-LAM/4)*MEV:.2f} meV")
print(f"plot range                     {temps[0]:.2f} to {temps[-1]:.2f} K")
print(f"k0 at lowest temperature       {np.exp(lnk[0]):.4f} 1/s")
print(f"k0 at highest temperature      {np.exp(lnk[-1]):.4f} 1/s")
print(f"fitted slope, ln k0            {fit_plain*MEV:.2f} meV")
print(f"fitted slope, ln(k0/sqrt T)    {fit_sqrt*MEV:.2f} meV")
print(f"error of lam, ln k0 plot       {(4*fit_plain-LAM)*MEV:.1f} meV")
print(f"error of lam, sqrt T plot      {(4*fit_sqrt-LAM)*MEV:.1f} meV")
print(f"water (rough): n {N_W}, dn/dT {DN_W:.0e} 1/K")
print(f"water (rough): eps {EPS_W:.0f}, deps/dT {DEPS_W} 1/K")
print(f"relative change of lam         {c_lam:.2e} 1/K")
print(f"slope shift, lam(T)            {d_lam*MEV:.2f} meV")
print(f"formal-potential drift         {DRIFT*MEV:.2f} mV/K")
print(f"slope shift, fixed potential   {d_pot*MEV:.2f} meV")
print(f"libration share of lam (rough) {LAM_Q:.2f} eV")
print(f"libration quantum (rough)      {QUANTUM*MEV:.0f} meV")
print(f"slope shift, libration         {d_quant*MEV:.2f} meV")
print(f"same share, 10 meV quantum     {d_soft*MEV:.2f} meV")
print(f"tunnelling exponent (rough)    {DECAY:.0f}")
print(f"tunnelling barrier (rough)     {BARRIER:.1f} eV")
print(f"d ln V^2/d energy              {s_tun:.2f} 1/eV")
print(f"slope shift, energy-dep. V     {d_tun*MEV:.2f} meV")
print(f"path stretch (rough)           {STRETCH:.0e} 1/K")
print(f"slope shift, path stretch      {d_path*MEV:.2f} meV")
print(f"solvent time (rough)           {TAU*1e12:.1f} ps")
print(f"Gamma tau/hbar                 {adiabaticity:.1e}")
print(f"Gamma/kT                       {GAMMA/KT:.1e}")
print("tests ok")
```

Output:

```
reorganisation energy lam      0.850 eV
level density rho              0.30 1/eV
coupling V                     3.00e-06 eV
temperature                    298.15 K
kT                             25.693 meV
t = kT/lam                     0.03023
Gamma                          1.696e-11 eV
golden-rule test, exact/formula 1.00322
window full width, half height 5.268 kT
window full width, half height 135.3 meV
k0, full integral              0.9513 1/s
k0, leading closed form        1.0161 1/s
ratio full/closed              0.9363
lam/4                          212.50 meV
kT/2                           12.85 meV
mean x^2 under full weight     7.782
pi^2, its small-t limit        9.870
exact remaining term           -1.51 meV
-pi^2 (kT)^2/(4 lam)           -1.92 meV
slope Ea at this temperature   223.84 meV
Ea - lam/4                     11.34 meV
(Ea - lam/4)/kT                0.4412
narrow band width              1.0 meV
narrow band, Ea - lam/4        -12.85 meV
plot range                     278.15 to 328.15 K
k0 at lowest temperature       0.5090 1/s
k0 at highest temperature      2.1135 1/s
fitted slope, ln k0            223.95 meV
fitted slope, ln(k0/sqrt T)    210.95 meV
error of lam, ln k0 plot       45.8 meV
error of lam, sqrt T plot      -6.2 meV
water (rough): n 1.33, dn/dT -1e-04 1/K
water (rough): eps 80, deps/dT -0.4 1/K
relative change of lam         4.07e-05 1/K
slope shift, lam(T)            -2.72 meV
formal-potential drift         0.10 mV/K
slope shift, fixed potential   14.91 meV
libration share of lam (rough) 0.15 eV
libration quantum (rough)      70 meV
slope shift, libration         -14.10 meV
same share, 10 meV quantum     -0.38 meV
tunnelling exponent (rough)    16
tunnelling barrier (rough)     3.0 eV
d ln V^2/d energy              2.67 1/eV
slope shift, energy-dep. V     0.85 meV
path stretch (rough)           1e-04 1/K
slope shift, path stretch      -12.26 meV
solvent time (rough)           1.0 ps
Gamma tau/hbar                 2.6e-08
Gamma/kT                       6.6e-10
tests ok
```
